# Why a Finite Nucleus Limits the Useful Gaussian Exponents in Heavy Atoms

## The potential as a sum of Gaussians

Take a nucleus whose charge is spread as a Gaussian, $\rho(r)=Z(\xi/\pi)^{3/2}e^{-\xi r^2}$. In atomic units an electron then has the potential energy

$$V(r)=-Z\,\frac{\operatorname{erf}(\sqrt{\xi}\,r)}{r}=-\frac{2Z}{\sqrt\pi}\int_0^{\sqrt\xi}e^{-t^2r^2}\,dt .$$

The second form follows from the definition of the error function with the integration variable rescaled by $r$. It says that the potential is a superposition of Gaussians $e^{-\alpha r^2}$ with exponents $\alpha=t^2$ between $0$ and $\xi$, and none above. For a point nucleus $\xi\to\infty$, and $1/r$ needs Gaussians of every steepness.

The mean square radius of this charge is $R^2=\langle r^2\rangle=3/(2\xi)$, so the limit is set by the nuclear size:

$$\xi=\frac{3}{2R^2}.$$

The Dirac spinor inherits this limit, softened by higher orders in $Z/c$. This suggests that a basis for a heavy atom with a finite nucleus can stop near $\xi$; the energies below show it for one ion.

## What a point nucleus demands

Consider one electron with $\kappa=-1$ ($s_{1/2}$). The radial parts of the large and small components are $G/r$ and $F/r$, and $E$ is measured from the rest energy $c^2$:

$$c\left(F'+\frac Fr\right)=(V-E)G,\qquad c\left(G'-\frac Gr\right)=(E+2c^2-V)F .$$

For $V=-Z/r$, put $G=ar^s$ and $F=br^s$. As $r\to0$ the terms in $r^{s-1}$ dominate, and they give $cb(s+1)=-Za$ and $ca(s-1)=Zb$. Multiplying the two equations gives $c^2(s^2-1)=-Z^2$. The regular solution has

$$s=\gamma=\sqrt{1-(Z/c)^2}<1 .$$

The large component $G/r\sim r^{\gamma-1}$ therefore diverges weakly at the origin, while every finite sum of $s$-type Gaussians is flat there.

To find the energy cost, eliminate $F=c(G'-G/r)/(2c^2+E-V)$, multiply the first equation by $G$ and integrate by parts:

$$q(E)\equiv\int_0^\infty\left[\frac{c^2(G'-G/r)^2}{2c^2+E-V}+(V-E)G^2\right]dr=0 .$$

For any trial $G$ this defines an energy. Since $dq/dE=-\int(F^2+G^2)\,dr<0$, the root is unique in the range where the denominator is positive.

Let $G_1$ be the nodeless exact solution with energy $E_1$, and write the trial function as $G=G_1\chi$. With $p=c^2/(2c^2+E_1-V)$ and $g_1=G_1/r$, the exact equation reads $(pr^2g_1')'=(V-E_1)r^2g_1$. Because $G'-G/r=r(g_1\chi)'$,

$$q(E_1)=\int\left[pr^2(g_1'\chi+g_1\chi')^2+(V-E_1)r^2g_1^2\chi^2\right]dr .$$

Replace $(V-E_1)r^2g_1$ by $(pr^2g_1')'$ and integrate that term by parts. It becomes $-\int pr^2g_1'(g_1\chi^2)'\,dr$, which cancels everything except

$$q(E_1)=\int pG_1^2\,\chi'^2\,dr\ \ge 0 .$$

The boundary terms vanish for Gaussian trial functions. Because $q$ decreases with $E$, the trial energy is an upper bound. Near convergence its error is

$$\delta E\simeq\frac{\int pG_1^2\chi'^2\,dr}{\int(F^2+G^2)\,dr}.$$

Now let $M$ be the largest exponent. Below $a\sim M^{-1/2}$ the trial function is proportional to $r$ while $G_1=Ar^\gamma$, so $\chi\sim(r/a)^{1-\gamma}$. If $a\ll Z/2c^2$, $V$ dominates there and $p\simeq c^2r/Z$. For a normalized state this region contributes

$$\delta E\sim\frac{c^2A^2}{Z}(1-\gamma)^2a^{2\gamma-2}\int_0^a r\,dr=\frac{c^2A^2}{2Z}(1-\gamma)^2a^{2\gamma}\ \propto\ M^{-\gamma}.$$

The power is the firm part of this estimate; the prefactor is rough.

The nonrelativistic limit shows why heavy atoms are worse. There $p\to\tfrac12$ and $G_1=2Z^{3/2}re^{-Zr}$, so a flat trial function has $\chi'\simeq Z$ near the origin. The cost is $\tfrac12\cdot4Z^3\cdot Z^2\int_0^a r^2dr=\tfrac23Z^5a^3\propto M^{-3/2}$. At small $Z/c$, with $A^2\approx4Z^3$, the Dirac estimate divided by this one is about $3Z/(4c^2a)$. For $a\ll Z/c^2$ the Schrödinger cusp is thus milder than the Dirac singularity, whose error falls more slowly and whose prefactor grows with $(1-\gamma)^2\approx(Z/c)^4/4$.

## What the finite nucleus changes

With the Gaussian charge, $V=V_0+V_2r^2+\dots$ contains even powers alone, and $V_0=-2Z\sqrt{\xi/\pi}$. Insert $G=r(1+g_2r^2+\dots)$ and $F=r^2(f_0+\dots)$. At lowest order

$$3cf_0=V_0-E,\qquad 2cg_2=(E+2c^2-V_0)f_0,$$

and hence

$$g_2=\frac{(V_0-E)(E+2c^2-V_0)}{6c^2}\simeq-\frac{V_0^2}{6c^2}=-\frac{2}{3\pi}\left(\frac Zc\right)^2\xi .$$

The approximation holds where $V$ dominates $E$ and $2c^2$. Higher coefficients follow in the same way, and no odd power enters $G/r$ or $F/r^2$. The large component is a series in $r^2$. The small one is $r$ times such a series, and together with its $p$-type angular factor it is smooth in Cartesian coordinates. The spinor is analytic at the origin.

Analyticity alone does not limit the exponents. The spinor is analytic for every $R>0$, yet as $R\to0$ ever steeper functions are needed. What limits them is the length $R$, because the potential has no structure on a finer scale. This can be made precise by solving the equations in powers of $Z/c$ near the nucleus, where $V$ dominates.

**First order.** Start from $G=r$. The first radial equation is $(rF)'=rVG/c$, so $rF=c^{-1}\int_0^r s^2V(s)\,ds$. Insert the Gaussian form of $V$ and set $s=ru$:

$$F=-\frac{2Z}{c\sqrt\pi}\,r^2\int_0^{\sqrt\xi}dt\int_0^1u^2e^{-t^2u^2r^2}du .$$

Substitute $w=tu$, so that $u^2du=w^2dw/t^3$, and do the $t$ integral from $w$ to $\sqrt\xi$. It gives $\tfrac12(w^{-2}-\xi^{-1})$, and

$$F=-\frac{Z}{c\sqrt\pi}\,r^2\int_0^{\sqrt\xi}\left(1-\frac{w^2}{\xi}\right)e^{-w^2r^2}dw .$$

The exponents $w^2$ end at $\xi$, and their weight goes to zero there.

**Second order.** The second radial equation is $(G/r)'=-VF/(cr)$. The product of two Gaussians adds their exponents, and $\int_0^rse^{-bs^2}ds=(1-e^{-br^2})/(2b)$. Therefore

$$\frac Gr-1=-\frac{Z^2}{\pi c^2}\int_0^{\sqrt\xi}\!\!\int_0^{\sqrt\xi}\left(1-\frac{w^2}{\xi}\right)\frac{1-e^{-(t^2+w^2)r^2}}{t^2+w^2}\,dt\,dw .$$

Exponents now reach $2\xi$, with a weight that vanishes at the far corner $t^2=w^2=\xi$.

**Higher orders.** Each further factor of $V$ adds at most $\xi$ to an exponent, and the radial integrations add nothing. Order $k$ in $Z/c$ thus reaches at most $k\xi$. This bound sets no sharp end for the full solution, but exponents above $k\xi$ can come only from orders beyond $k$. Both displayed formulas were tested against direct integration, the second at weak coupling.

## How large: the 1s level of Eu$^{62+}$

The one-electron ion with $Z=63$ has $Z/c=0.4597$ and $\gamma=0.888$. Take a nuclear rms radius of roughly $5.0$ fm, which is $9.449\times10^{-5}$ bohr. Then

$$\xi=\frac{1.5}{(9.449\times10^{-5})^2}=1.68\times10^{8}\ \text{bohr}^{-2}.$$

With a single electron there is no electron repulsion; the model leaves out QED and nuclear recoil. The finite size raises the 1s energy from $-2102.161$ to $-2101.841$ hartree, a shift of $0.320$ hartree or $8.70$ eV. Radial shooting confirms the finite-nucleus energy. The shift belongs to the rounded radius: $R=5.05$ fm gives $8.85$ eV and $R=5.11$ fm gives $9.04$ eV.

The basis is even-tempered: neighbouring exponents differ by a fixed ratio $\beta=2$, and the smallest stays near $10$ bohr$^{-2}$. Errors are relative to the converged energy of the same nuclear model.

| $M/\xi$ | functions | point (hartree) | finite (hartree) |
|---|---|---|---|
| 1/4 | 23 | $2.8\times10^{-2}$ | $1.7\times10^{-3}$ |
| 1/2 | 24 | $1.5\times10^{-2}$ | $8.4\times10^{-5}$ |
| 1 | 25 | $8.2\times10^{-3}$ | $6.3\times10^{-6}$ |
| 4 | 27 | $2.4\times10^{-3}$ | $6.3\times10^{-6}$ |
| 256 | 33 | $6.6\times10^{-5}$ | $6.3\times10^{-6}$ |

For the finite nucleus the error stops falling at $M=\xi$. The remaining $6.3\times10^{-6}$ hartree comes from the spacing of the exponents, and steeper functions do not cure it. The part due to the cut at $\xi$, measured against a longer chain with the same spacing, is only $8.4\times10^{-9}$ hartree. Both numbers depend on where the chain sits. With $\beta=2$ and $M$ between $\xi$ and $2\xi$ the cut loss varies non-monotonically from about $4\times10^{-10}$ to $5\times10^{-8}$ hartree (at $M=0.84\xi$ it is $6\times10^{-7}$), and the spacing error varies from $5.5\times10^{-6}$ to $6.6\times10^{-6}$ hartree.

The cut at $\xi$ is therefore sharper than the bound $k\xi$ suggests. In second order, exponents above $\xi$ carry a summed weight of $0.0209\,(Z/c)^2=0.0044$, compared with $G/r=1$ at the origin. That weight is small, and Gaussians just below $\xi$ can probably imitate those just above it. This second reason is a conjecture; the numbers establish the sharp fall, not its cause.

For the point nucleus the fitted power of $1/M$ between $4\xi$ and $256\xi$ is $0.864$, slightly below $\gamma$. If the same spacing error, $6.32\times10^{-6}$ hartree, is subtracted from both ends, the losses are $2.408\times10^{-3}$ and $6.015\times10^{-5}$ hartree. Their ratio is $40.0$, and $\ln40.0/\ln64=0.887$, in agreement with $\gamma$.

On this chain, with $\beta=2$ and the smallest exponent near $10$ bohr$^{-2}$, an error below $10^{-4}$ hartree takes 24 functions with the finite nucleus and 33 with the point nucleus. Other chains can need fewer. Each further factor of ten in the point-nucleus truncation error multiplies $M$ by $10^{1/\gamma}\approx13$, which costs $\log_2 13\approx3.7$ more functions.

## Why the limit follows the radius

Use $x=\sqrt\xi\,r$ in the error formula. Where $V$ dominates, $p=c^2x/(Z\sqrt\xi\operatorname{erf}x)$. Outside the nucleus $G_1$ must join $Ar^\gamma=A\xi^{-\gamma/2}x^\gamma$, so $G_1=A\xi^{-\gamma/2}h(x)$. Since $\chi'^2dr=\sqrt\xi\,(d\chi/dx)^2dx$, the powers $\xi^{\pm1/2}$ cancel:

$$\delta E\simeq\frac{c^2A^2}{Z}\,\xi^{-\gamma}\int\frac{x\,h^2}{\operatorname{erf}x}\left(\frac{d\chi}{dx}\right)^2dx .$$

This is only the contribution of the region near the nucleus, where $V$ dominates; it describes the truncation loss, not the spacing error. At fixed spacing the integral depends on $M/\xi$ alone. The exponent at which the loss falls sharply then scales as $R^{-2}$, and halving $R$ at fixed $M/\xi$ must multiply the truncation loss by $4^{-\gamma}=0.292$. Because of this factor, the $M$ needed for a fixed energy loss grows more slowly than $R^{-2}$, and as $R\to0$ it levels off at the finite value that the point nucleus needs for the same loss. The first halving gives $0.307$ and the fifth about $0.293$. The total error does not follow this law: at $M=\xi$ it is almost all spacing error, and the first halving changes it only by a factor $0.998$. The early deviation is expected, because the neglected rest-energy terms have relative size $2c^2/(Z\sqrt\xi)=0.046$ at the real radius and shrink with $R$.

The practical side is plainer. Keep $M=1.68\times10^8$ bohr$^{-2}$ and halve the nuclear radius: the truncation loss rises from $8.4\times10^{-9}$ to $5.0\times10^{-4}$ hartree.

## When the convergence is really faster

A largest exponent fixed by the nucleus helps once the spacing is fine enough. At $M=8\xi$ the errors are:

| $\beta$ | functions | point (hartree) | finite (hartree) |
|---|---|---|---|
| 8 | 10 | $50$ | $50$ |
| 4 | 14 | $1.3$ | $1.3$ |
| 2 | 28 | $1.3\times10^{-3}$ | $6.3\times10^{-6}$ |

With a coarse basis the two nuclei are equally bad. The difference appears when the spacing error drops below the truncation error of the point nucleus.

A model explains the pattern. A bound state's exponential can be written as

$$e^{-\lambda r}=\frac{\lambda}{2\sqrt\pi}\int_0^\infty\alpha^{-3/2}e^{-\lambda^2/4\alpha}e^{-\alpha r^2}d\alpha .$$

An even-tempered sum is the trapezoidal rule for this integral in $y=\ln\alpha$, with step $\ln\beta$. The integrand is analytic and decays while $\operatorname{Re}\alpha>0$, that is for $|\operatorname{Im}y|<\pi/2$. The trapezoidal error is then of order $e^{-\pi^2/\ln\beta}$ up to prefactors. The energy error is quadratic in it, of order $e^{-B/\ln\beta}$ with $B=2\pi^2$. From $\beta=4$ to $\beta=2$ this predicts a gain of about $10^6$; the finite nucleus shows $2\times10^5$, which is reasonable for an estimate without prefactors.

Let $N$ functions cover a range $L=\ln(M/\alpha_{\min})$, so that $\ln\beta\simeq L/N$.

- With a finite nucleus $L$ can be held fixed as long as the spacing error exceeds the small loss from the cut (for this ion $1$ to $3\times10^{-8}$ hartree at $M=\xi$ when $\beta$ lies between $1.6$ and $2$; coarser chains lose more, $2\times10^{-5}$ hartree at $\beta=4$, but still far less than their spacing error), and down to that level the error falls as $e^{-BN/L}$, exponentially in $N$.
- With a point nucleus $L$ must grow as well. Balancing the truncation error $e^{-\gamma L}$ against $e^{-BN/L}$ gives $L=\sqrt{BN/\gamma}$ and an error $e^{-\sqrt{\gamma BN}}$, exponential in $\sqrt N$ only.

Within this model, that is the sense in which the finite nucleus makes the expansion converge faster.

## What to do about it

**Choose the top exponent from the radius.** With $R$ in fm,

$$\alpha_{\max}\approx\xi=\frac{4.20\times10^{9}}{(R/\text{fm})^2}\ \text{bohr}^{-2}.$$

With $\beta=2$, let the chain end at the first exponent at or above $\xi$. For an energy error of $10^{-4}$ hartree in the ion above, $\xi/2$ is already enough. Once the chain reaches $\xi$, further functions are better spent on closer spacing, until the spacing error falls to the size of the cut loss; for this ion that happens near $\beta=1.8$. The cut loss grows steeply with $Z$. For one-electron ions with $\beta=2$ and $M=\xi$ it is about $3\times10^{-11}$ hartree at $Z=30$, $2\times10^{-7}$ at $Z=82$ and $2\times10^{-5}$ at $Z=110$, where it exceeds the spacing error; at $M=\xi/2$ it is already $10^{-3}$ hartree for $Z=82$. Light atoms can stop below $\xi$, and the heaviest may need to go above it. A quantity that probes the nuclear region directly has an error linear in that of the spinor, not quadratic, so its convergence with $M$ should be checked separately.

**Keep the nuclear model fixed.** The shift of $0.320$ hartree between the two models is far larger than the basis errors of the $\beta=2$ chains in the first table. A basis cut at $\xi$ is made for the finite nucleus; with a point nucleus it leaves $8\times10^{-3}$ hartree in this example.

**Kinetic balance does not raise the limit.** The tables above eliminate $F$ exactly. With restricted kinetic balance $F$ is instead expanded in the functions $(d/dr-1/r)\,re^{-\alpha r^2}=-2\alpha r^2e^{-\alpha r^2}$, which have the form found above for the small component. The eliminated $F$ maximizes $\int[2cF(G'-G/r)-(2c^2+E-V)F^2]\,dr$. A finite set of $F$ can only lower this maximum, so the balanced energy lies at or below the eliminated one and is no longer guaranteed to be an upper bound. Here it stays above the true energy. At $M=\xi$ the errors are $6.4\times10^{-3}$ hartree for the point nucleus and $6.3\times10^{-6}$ for the finite one; the latter is unchanged to these digits at $4\xi$ and $16\xi$.

**Know the limits of the argument.** The bound on exponents was derived for a Gaussian charge. A uniformly charged sphere of radius $R_s$ has $V=-(Z/2R_s)(3-r^2/R_s^2)$ inside, also analytic at the origin, but $V''$ jumps from $Z/R_s^3$ to $-2Z/R_s^3$ at the surface, and the proof does not carry over. In a neutral atom within mean field, the repulsion near the nucleus is smooth and weak compared with $V$, so the same top exponent is expected for the $s$ functions. The valence shells need much smaller exponents at the other end of the chain. The numerical output follows.

## Numbers as computed

```
Nuclear charge Z = 63; Z/c = 0.45973; gamma = 0.88806
Speed of light = 137.03600 a.u.; Bohr radius = 52917.72 fm
Nuclear rms radius = 5.0 fm = 9.4486e-05 bohr
xi = 3/(2 R^2) = 1.6802e+08 bohr^-2
Smallest exponent allowed = 10.015 bohr^-2
Curvature of G/r in x at origin: -0.044819, formula -0.044851
Log slope of G/r at x = 1000: -0.111943; gamma-1 = -0.111943
Second-order weight above xi, over (Z/c)^2: 0.0209
The same weight times (Z/c)^2: 0.00441
1s energy, point nucleus = -2102.161023 hartree
1s energy, finite nucleus, basis = -2101.841306 hartree
1s energy, finite nucleus, shooting = -2101.841306 hartree
Finite-size shift = 0.31972 hartree = 8.700 eV
Spacing ratio 2, F eliminated exactly; errors in hartree:
M/xi, number of functions, point error, finite error
   0.0625  21 9.473e-02 3.618e-02
   0.2500  23 2.796e-02 1.662e-03
   0.5000  24 1.517e-02 8.387e-05
   1.0000  25 8.223e-03 6.333e-06
   2.0000  26 4.456e-03 6.332e-06
   4.0000  27 2.414e-03 6.327e-06
   8.0000  28 1.309e-03 6.326e-06
  16.0000  29 7.108e-04 6.325e-06
  64.0000  31 2.122e-04 6.324e-06
 256.0000  33 6.647e-05 6.324e-06
1024.0000  35 2.389e-05 6.324e-06
Point-error power of 1/M, from 4 xi to 256 xi: 0.8638
Error below 1e-03 hartree: M/xi = 0.5 finite, 16 point
  M = 8.401e+07 finite, 2.688e+09 point, bohr^-2
  functions: 24 finite, 29 point
Error below 1e-04 hartree: M/xi = 0.5 finite, 256 point
  M = 8.401e+07 finite, 4.301e+10 point, bohr^-2
  functions: 24 finite, 33 point
Relative size of rest-energy terms, 2c^2/(Z sqrt(xi)): 0.0460
Total error at M = own xi, R/2 over R: 0.9984; 4^-gamma = 0.2920
Radius divisor, loss at own xi (hartree), loss(xi/4)/loss(xi), loss over previous
  1 8.379e-09 197633.975 -
  2 2.568e-09 195770.228 0.3065
  4 7.694e-10 194861.444 0.2996
  8 2.278e-10 194265.810 0.2961
 16 6.685e-11 194400.333 0.2934
 32 1.955e-11 194590.070 0.2925
Loss at M = xi of full radius: R 8.379e-09, R/2 5.028e-04 hartree
M = 8 xi: spacing ratio, functions, point and finite error (hartree)
  8  10 5.012e+01 5.011e+01
  4  14 1.318e+00 1.317e+00
  2  28 1.309e-03 6.326e-06
RKB, spacing ratio 2: M/xi, signed point and finite error (hartree)
    1 +6.407e-03 +6.303e-06
    4 +1.872e-03 +6.306e-06
   16 +5.505e-04 +6.306e-06
```
